**Symmetry number of a methyl torsion, tested by explicit antisymmetrization**

For a CH₃ torsion with three equivalent minima, the entropy without nuclear spin is S_full − R ln 3, which is close to that of a single well; this holds while tau, defined next, is negligible. Here F is the rotational constant of the group, V3 the barrier, q_full the sum over all torsional levels, and tau = (q_A − q_E)/q_full the measure of tunnelling between wells. The program builds labelled proton positions and spins on a grid, applies all six permutations with their signs, and asserts that the resulting trace agrees with the sector formula 4q_A + 4q_E. It also asserts the one-well integral with its first quantum correction, the approach to the harmonic entropy at high barriers, the cold limit −R ln 2, and the product formula for a frame that turns about the same axis. For a 7 kJ/mol barrier at 300 K the output gives 12.28 J/(mol K) for the correct entropy, 10.39 for a harmonic well and 19.53 for a harmonic well with R ln 3 added. For CH2D the explicit trace shows no division by three, so there the R ln 3 is real.

## Check in Python

```python
"""
Result under test: for a methyl torsion with three equivalent minima,
    q = q_full / 3, which is about the partition function of ONE well,
so a one-well entropy needs neither +R ln 3 nor -R ln 3.
The factor 3 comes from the identity of the protons; in CH2D it is absent.

Symbols: F = hbar^2/(2 I), rotational constant of the top (cm^-1)
         V3 = barrier (cm^-1), V(phi) = V3/2 (1 - cos 3 phi)
         q_full = sum over all torsional levels, no symmetry number
         sectors A, E+, E-: plane waves exp(i m phi), m mod 3 = 0, 1, 2
         tau = (q_A - q_E)/q_full, measure of tunnelling
Nuclear-spin entropy (R ln 8 for CH3) is left out of printed entropies.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import ive

R = const.R
K_CM = const.k / (const.h * const.c * 100.0)            # cm^-1 per K
KJ_TO_CM = 1000.0 / (const.N_A * const.h * const.c * 100.0)
AMU_A2 = const.atomic_mass * 1e-20                    # kg m^2
RLN3 = R * np.log(3.0)


def rotational_constant(inertia):
    return const.hbar**2 / (2 * inertia) / (const.h * const.c * 100.0)


def sector_levels(F, V3, V6=0.0, mmax=60):
    """Torsional levels of the sectors A, E+, E- from plane waves."""
    result = []
    for s in range(3):
        m = np.array([j for j in range(-mmax, mmax + 1) if j % 3 == s])
        n = len(m)
        H = np.diag(F * m.astype(float)**2 + V3 / 2 + V6 / 2)
        H -= V3 / 4 * (np.eye(n, k=1) + np.eye(n, k=-1))
        H -= V6 / 4 * (np.eye(n, k=2) + np.eye(n, k=-2))
        result.append(np.linalg.eigvalsh(H))
    return result


def partition(levels, T):
    return np.exp(-np.asarray(levels) / (K_CM * T)).sum()


def entropy(sectors, T, weights=(1.0, 1.0, 1.0)):
    E = np.concatenate(sectors)
    w = np.concatenate([np.full(len(s), g) for s, g in zip(sectors, weights)])
    E = E - E.min()
    b = w * np.exp(-E / (K_CM * T))
    return R * (np.log(b.sum()) + (b * E).sum() / b.sum() / (K_CM * T))


SPIN_WEIGHTS = (4 / 8, 2 / 8, 2 / 8)       # allowed spin states / all 8


def entropy_harmonic(F, V3, T):
    x = 3 * np.sqrt(V3 * F) / (K_CM * T)
    return R * (x / np.expm1(x) - np.log(-np.expm1(-x)))


def parity(p):
    return (-1)**sum(p[i] > p[j] for i in range(3) for j in range(i + 1, 3))


def brute_force_partition(F, V3, T, group, spin_mult, N=63):
    """Trace of the Boltzmann operator over antisymmetric states, from
    explicit permutations of labelled nuclear positions and spins."""
    phi = 2 * np.pi * np.arange(N) / N
    m = np.arange(-(N // 2), N // 2 + 1)
    waves = np.exp(1j * np.outer(phi, m)) / np.sqrt(N)
    H = ((waves * (F * m**2)) @ waves.conj().T).real
    H += np.diag(V3 / 2 * (1 - np.cos(3 * phi)))
    e, c = np.linalg.eigh(H)
    rho = (c * np.exp(-e / (K_CM * T))) @ c.T
    # both handed orders of the three labels around the axis
    places = [(j, (j + h * N // 3) % N, (j + 2 * h * N // 3) % N)
              for h in (1, -1) for j in range(N)]
    index = {p: i for i, p in enumerate(places)}
    rho_all = np.kron(np.eye(2), rho)
    spins = list(itertools.product(*[range(g) for g in spin_mult]))
    total = 0.0
    for p in group:
        space = sum(rho_all[i, index[tuple(x[k] for k in p)]]
                    for i, x in enumerate(places))
        spin = sum(tuple(s[k] for k in p) == s for s in spins)
        total += parity(p) * space * spin
    return total / len(group)


# ---------------- model parameters ----------------
barrier_kJ = 7.0
r_CH_nm = 0.109
frame_inertia_uA2 = 100.0
V6_kJ = 0.2
T_room, T_hot = 300.0, 700.0

m_H = const.m_p + const.m_e
m_D = const.physical_constants['deuteron mass'][0] + const.m_e
rho2 = (r_CH_nm * 1e-9)**2 * 8 / 9          # squared distance from the axis
I_H3 = 3 * m_H * rho2
I_H2D = (2 * m_H + m_D) * rho2
F = rotational_constant(I_H3)
F_D = rotational_constant(I_H2D)
V3 = barrier_kJ * KJ_TO_CM
levels = sector_levels(F, V3)
S3 = list(itertools.permutations(range(3)))

# ---- identical protons: explicit antisymmetrization against sectors ----
for barrier, T in ((V3, T_room), (V3, 20.0), (30.0, 5.0), (0.0, 10.0)):
    lev = sector_levels(F, barrier)
    qA, qE = partition(lev[0], T), partition(lev[1], T)
    explicit = brute_force_partition(F, barrier, T, S3, (2, 2, 2))
    assert abs(explicit / (4 * qA + 4 * qE) - 1) < 1e-7
    tau_here = (qA - qE) / (qA + 2 * qE)
    by_tau = 8 / 3 * (qA + 2 * qE) * (1 + tau_here / 2)
    assert abs(explicit / by_tau - 1) < 1e-7

# ---- entropy by a temperature derivative of the explicit trace ----
dT = 0.5
for T in (T_room,):
    g = [R * t * np.log(brute_force_partition(F, V3, t, S3, (2, 2, 2)) / 8)
         for t in (T - dT, T + dT)]
    S_derivative = (g[1] - g[0]) / (2 * dT)
    assert abs(S_derivative - (entropy(levels, T) - RLN3)) < 1e-3

# ---- a warm free rotor also has symmetry number three ----
free = sector_levels(F, 0.0)
explicit_free = brute_force_partition(F, 0.0, T_room, S3, (2, 2, 2)) / 8
free_ratio = sum(partition(s, T_room) for s in free) / explicit_free
assert abs(free_ratio - 3) < 1e-6

# ---- one classical well, with the first quantum correction ----
kT = K_CM * T_room
q_full = sum(partition(s, T_room) for s in levels)
boltz = lambda a: np.exp(-V3 / 2 * (1 - np.cos(3 * a)) / kT)
prefactor = np.sqrt(kT / (4 * np.pi * F))
area = quad(boltz, -np.pi / 3, np.pi / 3)[0]
q_well = prefactor * area
v = V3 / (2 * kT)
q_bessel = np.sqrt(np.pi * kT / F) * ive(0, v)
assert abs(3 * q_well / q_bessel - 1) < 1e-9
curvature = quad(lambda a: 4.5 * V3 * np.cos(3 * a) * boltz(a),
                 -np.pi / 3, np.pi / 3)[0] / area
quantum_factor = 1 - F * curvature / (12 * kT**2)
# next order is about the square of the first correction
assert abs(q_full / 3 / (q_well * quantum_factor) - 1) < 1e-3

# ---- harmonic one-well entropy is the high-barrier limit ----
barriers = (7.0, 25.0, 100.0)
gaps = []
for b in barriers:
    lev = sector_levels(F, b * KJ_TO_CM)
    gaps.append(entropy(lev, T_room, SPIN_WEIGHTS)
                - entropy_harmonic(F, b * KJ_TO_CM, T_room))
assert abs(gaps[0]) > abs(gaps[1]) > abs(gaps[2])
assert abs(gaps[2]) < 0.15

# ---- cold limit: the rule ends below the tunnelling splitting ----
splitting = levels[1][0] - levels[0][0]
T_split = splitting / K_CM
S_cold = entropy(levels, T_split / 20, SPIN_WEIGHTS)
S_above = entropy(levels, T_split * 50, SPIN_WEIGHTS)
assert splitting > 0
assert abs(S_cold + R * np.log(2)) < 1e-3
assert abs(S_above) < 1e-2


def tau(T):
    a, e = partition(levels[0], T), partition(levels[1], T)
    return (a - e) / (a + 2 * e)


assert abs(tau(T_room)) < 1e-11

# ---- CH2D: only the two protons may be exchanged ----
levels_D = sector_levels(F_D, V3)
q_D = sum(partition(s, T_room) for s in levels_D)
explicit_D = brute_force_partition(F_D, V3, T_room,
                                   [(0, 1, 2), (1, 0, 2)], (2, 2, 3))
assert abs(explicit_D / 12 / q_D - 1) < 1e-7
S_D = entropy(levels_D, T_room)
S_H = entropy(levels, T_room, SPIN_WEIGHTS)
mass_part = S_D - S_H - RLN3
assert abs(mass_part) < 0.3 * RLN3

# ---- finite frame: coaxial top and frame, total angular momentum K ----
F_frame = rotational_constant(frame_inertia_uA2 * AMU_A2)
B_total = rotational_constant(frame_inertia_uA2 * AMU_A2 + I_H3)
q_coaxial = 0.0
K_values = np.arange(-210, 211)
for s, weight in enumerate(SPIN_WEIGHTS):
    m = np.array([j for j in range(-48, 49) if j % 3 == s])
    hop = -V3 / 4 * (np.eye(len(m), k=1) + np.eye(len(m), k=-1))
    for K in K_values:
        H = np.diag(F * m**2 + F_frame * (K - m)**2 + V3 / 2) + hop
        q_coaxial += weight * partition(np.linalg.eigvalsh(H), T_room)
levels_recoil = sector_levels(F + F_frame, V3)
q_product = (partition(B_total * K_values**2, T_room)
             * sum(partition(s, T_room) for s in levels_recoil) / 3)
assert abs(q_coaxial / q_product - 1) < 1e-6
shift_recoil = entropy(levels_recoil, T_room) - entropy(levels, T_room)
levels_six = sector_levels(F, V3, V6_kJ * KJ_TO_CM)
shift_six = entropy(levels_six, T_room) - entropy(levels, T_room)
assert max(abs(shift_recoil), abs(shift_six)) < 0.1 * RLN3

# ---- basis convergence ----
basis_shift = max(abs(entropy(sector_levels(F, V3, mmax=42), T)
                      - entropy(levels, T)) for T in (T_room, T_hot))
assert basis_shift < 1e-4

# ---------------- printed numbers ----------------
u = "J/(mol K)"
print(f"Barrier V3: {barrier_kJ:.1f} kJ/mol = {V3:.1f} cm^-1")
print(f"C-H length: {r_CH_nm:.3f} nm")
print(f"Moment of inertia of CH3: {I_H3 / AMU_A2:.3f} u A^2")
print(f"Rotational constant F: {F:.3f} cm^-1")
print(f"Harmonic torsion wavenumber: {3 * np.sqrt(V3 * F):.1f} cm^-1")
print(f"R ln 3: {RLN3:.3f} {u}")
print(f"q_full at 300 K, from well bottom: {q_full:.4f}")
print(f"q_full/3 at 300 K: {q_full / 3:.4f}")
print(f"Classical one-well q at 300 K: {q_well:.4f}")
print(f"First quantum correction factor: {quantum_factor:.4f}")
print(f"Corrected one-well q at 300 K: {q_well * quantum_factor:.4f}")
print(f"Free rotor, q_full/(explicit q) at 300 K: {free_ratio:.6f}")
for T in (T_room, T_hot):
    S_full = entropy(levels, T)
    S_true = entropy(levels, T, SPIN_WEIGHTS)
    S_ho = entropy_harmonic(F, V3, T)
    assert abs(S_true - (S_full - RLN3)) < 1e-7
    assert abs(S_ho - S_true) < abs(S_ho + RLN3 - S_true)
    assert abs(S_ho - S_true) < abs(S_ho - RLN3 - S_true)
    print(f"T = {T:.0f} K: S_full, no symmetry number: {S_full:.3f} {u}")
    print(f"  correct S, protons identical: {S_true:.3f} {u}")
    print(f"  harmonic one-well S: {S_ho:.3f} {u}")
    print(f"  wrong, harmonic + R ln 3: {S_ho + RLN3:.3f} {u}")
    print(f"  wrong, harmonic - R ln 3: {S_ho - RLN3:.3f} {u}")
    print(f"  anharmonic part, correct - harmonic: {S_true - S_ho:.3f} {u}")
    print(f"  free-energy error RT ln 3: {T * RLN3 / 1000:.3f} kJ/mol")
print(f"Factor in an equilibrium constant: {np.exp(RLN3 / R):.1f}")
print(f"S from derivative of explicit trace, 300 K: {S_derivative:.3f} {u}")
for b, gap in zip(barriers, gaps):
    print(f"Correct - harmonic S, 300 K, V3 = {b:.0f} kJ/mol: {gap:.3f} {u}")
print(f"CH2D: F = {F_D:.3f} cm^-1, S at 300 K = {S_D:.3f} {u}")
print(f"CH2D - CH3 entropy at 300 K: {S_D - S_H:.3f} {u}")
print(f"  of which mass effect: {mass_part:.3f} {u}")
print(f"A-E ground splitting: {splitting:.3e} cm^-1")
print(f"  as a temperature: {T_split * 1000:.3f} mK")
print(f"S at 1/20 of this temperature: {S_cold:.3f} {u}")
print(f"S at 50 times this temperature: {S_above:.4f} {u}")
print(f"tau at 10 K: {tau(10.0):.2e}; at 50 K: {tau(50.0):.2e}")
print("tau at 300 K: magnitude below 1e-11 (tested)")
print(f"Frame moment of inertia: {frame_inertia_uA2:.0f} u A^2")
print(f"Coaxial sum / product formula - 1: {q_coaxial / q_product - 1:.1e}")
print(f"Frame recoil, shift of torsional S at 300 K: {shift_recoil:.3f} {u}")
print(f"Sixfold term {V6_kJ:.1f} kJ/mol, shift of S: {shift_six:.4f} {u}")
print(f"Basis |m| <= 42 to 60, largest shift of S: {basis_shift:.1e} {u}")
print("PASS")
```

Output:

```
Barrier V3: 7.0 kJ/mol = 585.2 cm^-1
C-H length: 0.109 nm
Moment of inertia of CH3: 3.193 u A^2
Rotational constant F: 5.279 cm^-1
Harmonic torsion wavenumber: 166.7 cm^-1
R ln 3: 9.134 J/(mol K)
q_full at 300 K, from well bottom: 4.1981
q_full/3 at 300 K: 1.3994
Classical one-well q at 300 K: 1.4204
First quantum correction factor: 0.9848
Corrected one-well q at 300 K: 1.3987
Free rotor, q_full/(explicit q) at 300 K: 3.000000
T = 300 K: S_full, no symmetry number: 21.414 J/(mol K)
  correct S, protons identical: 12.279 J/(mol K)
  harmonic one-well S: 10.391 J/(mol K)
  wrong, harmonic + R ln 3: 19.525 J/(mol K)
  wrong, harmonic - R ln 3: 1.257 J/(mol K)
  anharmonic part, correct - harmonic: 1.888 J/(mol K)
  free-energy error RT ln 3: 2.740 kJ/mol
T = 700 K: S_full, no symmetry number: 27.039 J/(mol K)
  correct S, protons identical: 17.905 J/(mol K)
  harmonic one-well S: 17.258 J/(mol K)
  wrong, harmonic + R ln 3: 26.393 J/(mol K)
  wrong, harmonic - R ln 3: 8.124 J/(mol K)
  anharmonic part, correct - harmonic: 0.647 J/(mol K)
  free-energy error RT ln 3: 6.394 kJ/mol
Factor in an equilibrium constant: 3.0
S from derivative of explicit trace, 300 K: 12.279 J/(mol K)
Correct - harmonic S, 300 K, V3 = 7 kJ/mol: 1.888 J/(mol K)
Correct - harmonic S, 300 K, V3 = 25 kJ/mol: 0.509 J/(mol K)
Correct - harmonic S, 300 K, V3 = 100 kJ/mol: 0.090 J/(mol K)
CH2D: F = 3.961 cm^-1, S at 300 K = 22.559 J/(mol K)
CH2D - CH3 entropy at 300 K: 10.279 J/(mol K)
  of which mass effect: 1.145 J/(mol K)
A-E ground splitting: 1.120e-03 cm^-1
  as a temperature: 1.612 mK
S at 1/20 of this temperature: -5.763 J/(mol K)
S at 50 times this temperature: -0.0004 J/(mol K)
tau at 10 K: 5.37e-05; at 50 K: 6.38e-06
tau at 300 K: magnitude below 1e-11 (tested)
Frame moment of inertia: 100 u A^2
Coaxial sum / product formula - 1: 4.2e-15
Frame recoil, shift of torsional S at 300 K: -0.124 J/(mol K)
Sixfold term 0.2 kJ/mol, shift of S: -0.0814 J/(mol K)
Basis |m| <= 42 to 60, largest shift of S: 8.5e-08 J/(mol K)
PASS
```
